# The Quinn-Ferrell Lifetime of a Hot Electron, Derived Two Ways: verification in Python

```python
"""Quinn-Ferrell lifetime of a hot electron in a dense 3D electron gas.

Result under test (atomic units, zero temperature, leading order):
    1/tau = xi^2 / (2 kf s^3),   s^2 = 4 kf / pi,   kf = (9 pi/4)^(1/3) / rs
which at xi = 1 eV is tau = 263 rs^(-5/2) fs.
xi: energy above the Fermi level; kf: Fermi wavevector; s: screening
wavevector; rs: density parameter; q, w: momentum and energy given up;
x = 2 kf / s: large in the dense limit; mass: band mass (1 = free electron).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

pi = np.pi
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_A = const.physical_constants["Bohr radius"][0] * 1e10
TIME_FS = const.physical_constants["atomic unit of time"][0] * 1e15
KB_EV = const.k / const.e
rng = np.random.default_rng(7)


def fermi_k(rs):
    return (9 * pi / 4) ** (1 / 3) / rs


def dense_rate(rs, xi):
    """The Quinn-Ferrell law."""
    kf = fermi_k(rs)
    return xi**2 / (2 * kf * np.sqrt(4 * kf / pi) ** 3)


def cutoff_factor(x):
    return 2 / pi * (np.arctan(x) + x / (1 + x * x))


def static_rate(rs, xi, mass=1.0):
    """Static screening, momentum transfer limited to 2 kf."""
    kf = fermi_k(rs)
    s = np.sqrt(4 * mass * kf / pi)
    return mass**3 * xi**2 / (2 * kf * s**3) * cutoff_factor(2 * kf / s)


def lindhard(q, w, kf):
    """Complex dielectric function of the gas (free-electron mass)."""
    z, u = q / (2 * kf), w / (q * kf)

    def edge(y):
        top = np.maximum(np.abs(y + 1), 1e-300)
        bottom = np.maximum(np.abs(y - 1), 1e-300)
        return (1 - y * y) * np.log(top / bottom)

    real = 0.5 + (edge(z - u) + edge(z + u)) / (8 * z)
    outer = pi / (8 * z) * np.maximum(1 - (z - u) ** 2, 0)
    imag = np.where(z + u < 1, pi * u / 2, outer)
    return 1 + 4 * kf / (pi * q * q) * (real + 1j * imag)


def rpa_rate(rs, xi, nq=400, nw=40):
    """Full dynamic screening, exact one-electron kinematics."""
    kf = fermi_k(rs)
    k = np.sqrt(kf**2 + 2 * xi)
    tq, aq = np.polynomial.legendre.leggauss(nq)
    tw, aw = np.polynomial.legendre.leggauss(nw)
    w = (xi * (tw + 1) / 2)[:, None]
    k_final = np.sqrt(k * k - 2 * w)
    q_min, q_max = 2 * w / (k + k_final), k + k_final
    span = np.log(q_max / q_min)
    q = q_min * np.exp(span * (tq + 1) / 2)
    loss = -np.imag(1 / lindhard(q, w, kf))
    inner = (loss * aq).sum(axis=1) * span[:, 0] / 2
    return 2 / (pi * k) * (inner * aw).sum() * xi / 2


def collision_rates(rs, xi, mass=1.0, samples=1000000):
    """Two-electron golden rule by sampling collisions; no response function.

    Returns the rate without and with exchange."""
    kf = fermi_k(rs)
    s2 = 4 * mass * kf / pi
    k1 = np.sqrt(kf**2 + 2 * mass * xi)
    low = np.sqrt(kf**2 - 2 * mass * xi)
    k2 = (low**3 + (kf**3 - low**3) * rng.random(samples)) ** (1 / 3)
    shell = 4 * pi / 3 * (kf**3 - low**3)
    cos12 = 2 * rng.random(samples) - 1
    total = np.sqrt(k1**2 + k2**2 + 2 * k1 * k2 * cos12)
    p = np.sqrt(k1**2 + k2**2 - 2 * k1 * k2 * cos12) / 2
    # Both final electrons must lie outside the Fermi sphere.
    room = np.maximum((k1**2 + k2**2) / 2 - kf**2, 0)
    c_max = np.minimum(1, room / (total * p))
    c = c_max * (2 * rng.random(samples) - 1)
    phi = 2 * pi * rng.random(samples)
    cos_a = np.clip((k1**2 - k2**2) / (2 * p * total), -1, 1)
    turn = cos_a * c + np.sqrt((1 - cos_a**2) * (1 - c**2)) * np.cos(phi)
    direct = 4 * pi / (2 * p**2 * (1 - turn) + s2)
    swapped = 4 * pi / (2 * p**2 * (1 + turn) + s2)
    weight = 2 * pi * shell / (2 * pi) ** 6 * mass * p / 2 * 4 * pi * c_max
    plain = np.mean(weight * 2 * direct**2)
    return plain, plain - np.mean(weight * direct * swapped)


def exchange_factor(x):
    """Rate with exchange over rate without it, on the Fermi surface,
    to lowest order in the Thomas-Fermi screened interaction."""
    a = 1 / x
    marks = sorted({min(a, 0.9), min(10 * a, 0.95), 0.99})
    cross = quad(lambda y: 1 / ((y * y + a * a) * a
                                * np.sqrt(a * a + 1 - y * y)),
                 0, 1, points=marks, limit=500)[0]
    square = quad(lambda y: 1 / (y * y + a * a) ** 2,
                  0, 1, points=marks, limit=500)[0]
    return 1 - cross / (2 * square)


def thermal_factor(xi, temp):
    """Finite-temperature energy integral over its zero-temperature value."""
    def term(w):
        boson = temp if abs(w) < 1e-12 else w / -np.expm1(-w / temp)
        return boson / (1 + np.exp((w - xi) / temp))
    value = quad(term, -40 * temp, xi + 40 * temp,
                 points=[0, xi], limit=500, epsabs=1e-13)[0]
    return value / (xi**2 / 2)


# Pair counting in a sampled Fermi sphere against the dielectric function.
count, q_test, width = 2000000, 0.7, 0.04
radius = rng.random(count) ** (1 / 3)
along = radius * (2 * rng.random(count) - 1)
gain = q_test * along + q_test**2 / 2
empty = radius**2 + 2 * gain > 1
density_unit = 1 / (3 * pi**2)
sampled_im = []
for w_test in (0.2, 0.7):
    hit = np.mean(empty & (np.abs(gain - w_test) < width / 2))
    im_eps = 4 * pi**2 * density_unit / q_test**2 * hit / width
    sampled_im.append(im_eps)
    assert abs(im_eps / lindhard(q_test, w_test, 1.0).imag - 1) < 0.03
low_w_formula = 2 * 0.2 / q_test**3
assert abs(sampled_im[0] / low_w_formula - 1) < 0.03

# Real part from the imaginary part by the dispersion integral.
w0 = 0.2
kink, end = q_test - q_test**2 / 2, q_test + q_test**2 / 2
near = quad(lambda v: v * lindhard(q_test, v, 1.0).imag / (v + w0),
            0, kink, weight="cauchy", wvar=w0)[0]
far = quad(lambda v: v * lindhard(q_test, v, 1.0).imag / (v * v - w0 * w0),
           kink, end)[0]
assert abs(2 / pi * (near + far)
           - (lindhard(q_test, w0, 1.0).real - 1)) < 1e-5

# Sampled collisions against the static rate, exchange and mass laws.
rs, xi_ev, temp_k = 2.1, 1.0, 300.0
xi = xi_ev / HARTREE_EV
kf = fermi_k(rs)
s = np.sqrt(4 * kf / pi)
x = 2 * kf / s
xi_small = 0.002 * kf**2 / 2
plain, with_exchange = collision_rates(rs, xi_small)
ratio_plain = plain / static_rate(rs, xi_small)
ratio_exchange = with_exchange / plain
assert abs(ratio_plain - 1) < 0.015
assert abs(ratio_exchange / exchange_factor(x) - 1) < 0.015
heavy, _ = collision_rates(rs, xi_small, mass=1.3)
ratio_heavy = heavy / static_rate(rs, xi_small, 1.3)
assert abs(ratio_heavy - 1) < 0.015
x_big = np.sqrt(pi * fermi_k(1e-4))
assert abs((1 - exchange_factor(x_big)) * x_big - 1) < 0.05
mass_power = np.log(static_rate(1e-4, xi, 1.1)
                    / static_rate(1e-4, xi)) / np.log(1.1)
assert abs(mass_power - 1.5) < 1e-3

# The constant and the density power from the full dynamic integral at 1 eV.
constant_fs = TIME_FS / dense_rate(1.0, xi)
assert round(constant_fs) == 263
scaled = {r: TIME_FS / rpa_rate(r, xi) * r**2.5
          for r in (0.001, 0.01, 0.1, 1.0)}
assert abs(scaled[0.001] / constant_fs - 1) < 1e-3
assert abs(scaled[0.01] / constant_fs - 1) < 2e-3

# The first correction in energy is linear in xi / (kf s).
kf_d = fermi_k(0.001)
scale_d = kf_d * np.sqrt(4 * kf_d / pi)
shift = [rpa_rate(0.001, d * scale_d) / dense_rate(0.001, d * scale_d) - 1
         for d in (0.02, 0.01)]
assert shift[0] < 0 and 1.7 < shift[0] / shift[1] < 2.3

# Thermal law where the thermal part is several percent.
assert abs(thermal_factor(12.0, 1.0) - (1 + pi**2 / 144)) < 1e-4

# Worked example.
tau_qf = TIME_FS / dense_rate(rs, xi)
tau_static = TIME_FS / static_rate(rs, xi)
integral = quad(lambda q: 1 / (q * q * lindhard(q, 0.0, kf).real) ** 2,
                0, 2 * kf, limit=300)[0]
tau_lindhard = TIME_FS / (2 * xi**2 / (pi * kf) * integral)
tau_rpa = TIME_FS / rpa_rate(rs, xi)
tau_fine = TIME_FS / rpa_rate(rs, xi, 800, 80)
assert abs(tau_fine / tau_rpa - 1) < 2e-3
exchange = exchange_factor(x)
kt_ev = KB_EV * temp_k
thermal = thermal_factor(xi_ev, kt_ev)
mass_change = static_rate(rs, xi, 1.1) / static_rate(rs, xi)
density = 3 / (4 * pi * (rs * BOHR_A) ** 3)
speed = np.sqrt(kf**2 + 2 * xi) * BOHR_A / TIME_FS
resistivity = 2.7e-8
tau_phonon = const.m_e / (density * 1e30 * const.e**2 * resistivity) * 1e15
phonon_ev = 0.03
collisions = tau_qf / tau_phonon
net_loss = collisions * phonon_ev * np.tanh(phonon_ev / (2 * kt_ev))

print("TESTS")
print(f"Im eps, q=0.7 w=0.2 kf=1, sampled: {sampled_im[0]:.3f}")
print(f"Im eps, same point, 2w/q^3: {low_w_formula:.3f}")
print(f"collision sampling / static formula: {ratio_plain:.4f}")
print(f"same with band mass 1.3: {ratio_heavy:.4f}")
print(f"exchange factor from sampling: {ratio_exchange:.4f}")
print(f"mass exponent in dense limit: {mass_power:.4f}")
print(f"Quinn-Ferrell constant at 1 eV: {constant_fs:.2f} fs")
for r, value in scaled.items():
    print(f"RPA tau*rs^(5/2) at 1 eV, rs={r:g}: {value:.2f} fs")
print(f"rate shift at xi/(kf s)=0.02, rs=0.001: {shift[0]:.5f}")
print(f"rate shift at xi/(kf s)=0.01, rs=0.001: {shift[1]:.5f}")
print("EXAMPLE")
print(f"rs (rough, aluminium): {rs:.1f}")
print(f"energy above Fermi level: {xi_ev:.1f} eV")
print(f"temperature: {temp_k:.0f} K")
print(f"electron density: {density:.4f} per cubic angstrom")
print(f"Fermi wavevector: {kf / BOHR_A:.3f} per angstrom")
print(f"Fermi energy: {kf**2 / 2 * HARTREE_EV:.2f} eV")
print(f"screening wavevector s: {s / BOHR_A:.3f} per angstrom")
print(f"x = 2kf/s: {x:.3f}")
print(f"energy scale kf*s: {kf * s * HARTREE_EV:.2f} eV")
print(f"xi/(kf s): {xi / (kf * s):.4f}")
print(f"Quinn-Ferrell lifetime: {tau_qf:.2f} fs")
print(f"level width hbar/tau: {HARTREE_EV * TIME_FS / tau_qf:.4f} eV")
print(f"electron speed: {speed:.2f} angstrom/fs")
print(f"path length: {speed * tau_qf:.0f} angstrom")
print(f"momentum cutoff factor in rate: {cutoff_factor(x):.4f}")
print(f"lifetime with cutoff: {tau_static:.2f} fs")
print(f"lifetime, static Lindhard, lowest order in xi: {tau_lindhard:.2f} fs")
print(f"lifetime, dynamic RPA and finite-xi kinematics: {tau_fine:.2f} fs")
print(f"RPA shift on doubling mesh: {tau_fine - tau_rpa:.5f} fs")
print("NEGLECTED EFFECTS")
print(f"exchange factor in rate: {exchange:.4f}")
print(f"RPA lifetime / exchange factor: {tau_fine / exchange:.1f} fs")
print(f"thermal factor in rate: {thermal:.5f}")
print(f"rate factor for band mass 1.1: {mass_change:.4f}")
print(f"resistivity (rough): {resistivity * 1e8:.1f} microohm cm")
print(f"Drude phonon time: {tau_phonon:.2f} fs")
print(f"phonon collisions per QF lifetime: {collisions:.1f}")
print(f"phonon energy (rough): {phonon_ev:.2f} eV")
print(f"net energy lost to phonons per QF lifetime: {net_loss:.3f} eV")
print("every check passed")
```

Output:

```
TESTS
Im eps, q=0.7 w=0.2 kf=1, sampled: 1.165
Im eps, same point, 2w/q^3: 1.166
collision sampling / static formula: 0.9984
same with band mass 1.3: 0.9961
exchange factor from sampling: 0.5980
mass exponent in dense limit: 1.5000
Quinn-Ferrell constant at 1 eV: 262.60 fs
RPA tau*rs^(5/2) at 1 eV, rs=0.001: 262.59 fs
RPA tau*rs^(5/2) at 1 eV, rs=0.01: 262.54 fs
RPA tau*rs^(5/2) at 1 eV, rs=0.1: 262.26 fs
RPA tau*rs^(5/2) at 1 eV, rs=1: 268.32 fs
rate shift at xi/(kf s)=0.02, rs=0.001: -0.02585
rate shift at xi/(kf s)=0.01, rs=0.001: -0.01307
EXAMPLE
rs (rough, aluminium): 2.1
energy above Fermi level: 1.0 eV
temperature: 300 K
electron density: 0.1740 per cubic angstrom
Fermi wavevector: 1.727 per angstrom
Fermi energy: 11.36 eV
screening wavevector s: 2.038 per angstrom
x = 2kf/s: 1.694
energy scale kf*s: 26.83 eV
xi/(kf s): 0.0373
Quinn-Ferrell lifetime: 41.09 fs
level width hbar/tau: 0.0160 eV
electron speed: 20.85 angstrom/fs
path length: 857 angstrom
momentum cutoff factor in rate: 0.9392
lifetime with cutoff: 43.75 fs
lifetime, static Lindhard, lowest order in xi: 41.33 fs
lifetime, dynamic RPA and finite-xi kinematics: 45.21 fs
RPA shift on doubling mesh: -0.00000 fs
NEGLECTED EFFECTS
exchange factor in rate: 0.5978
RPA lifetime / exchange factor: 75.6 fs
thermal factor in rate: 1.00660
rate factor for band mass 1.1: 1.1449
resistivity (rough): 2.7 microohm cm
Drude phonon time: 7.56 fs
phonon collisions per QF lifetime: 5.4
phonon energy (rough): 0.03 eV
net energy lost to phonons per QF lifetime: 0.085 eV
every check passed
```
